# Elastic energy relaxation length and nonlocality in a low-pressure argon gap

An electron of mass $m$ that scatters elastically from cold atoms of mass $M\gg m$, with transport mean free path $\lambda$, moves an rms distance

$$\lambda_\varepsilon=\lambda\sqrt{M/m}$$

while its energy falls by a factor $e$. This holds in unbounded gas, without a field or inelastic collisions, and for constant $\lambda$. In argon at 10 mTorr and 300 K, a 5 eV electron has $\lambda\approx4$ cm and $\lambda_\varepsilon\approx10$ m, about 350 times a 3 cm gap. Elastic cooling is therefore strongly nonlocal there. At 20 eV, where inelastic collisions matter, the margin is much smaller.

## The estimate on one line

An elastic collision takes a fraction of about $2m/M$ of the electron's energy, so losing a factor $e$ takes about $M/2m$ collisions. A random walk of that many steps of length $\lambda$ covers $\lambda\sqrt{M/2m}$. The missing $\sqrt2$ comes from the spread of the free flights, as shown next.

## Controlled derivation

**Energy loss.** Let the electron have velocity $\mathbf v$ and the atom be at rest. The centre of mass moves with $m\mathbf v/(m+M)$. The collision turns the relative velocity from $\mathbf v$ to $v\mathbf n$, where $\mathbf n$ is a unit vector at angle $\theta$ to $\mathbf v$. Hence

$$\mathbf v'=\frac{m\mathbf v+Mv\,\mathbf n}{m+M},\qquad
\frac{v'^2}{v^2}=\frac{m^2+M^2+2mM\cos\theta}{(m+M)^2}.$$

Subtracting from 1 gives the fractional loss $2mM(1-\cos\theta)/(m+M)^2$. For isotropic scattering its mean is

$$\delta=\frac{2mM}{(m+M)^2}\approx\frac{2m}{M}.$$

**Path length.** There are $ds/\lambda$ collisions in a path $ds$, so $d\varepsilon/ds=-\delta\varepsilon/\lambda$. One e-folding of energy needs the path $s_e=\lambda/\delta$, that is, $1/\delta$ collisions.

**Displacement.** Flight lengths $l$ are distributed as $e^{-l/\lambda}/\lambda$, so $\langle l^2\rangle=2\lambda^2$, twice the square of the mean. Successive directions are uncorrelated up to terms of order $m/M$, so the squares add:

$$\langle r^2\rangle=\frac1\delta\,2\lambda^2=\lambda^2\frac Mm .$$

Along one axis the rms distance is smaller by $\sqrt3$.

**Anisotropic scattering.** Let the mean cosine be $g$ and the ordinary free path $\lambda_0$. The loss per collision becomes $(2m/M)(1-g)$, so an e-folding takes $N_c=M/[2m(1-g)]$ collisions. Directions $j$ collisions apart have mean scalar product $g^j$, because the azimuth is random. For $N_c(1-g)\gg1$,

$$\langle r^2\rangle\approx2N_c\lambda_0^2\Big(1+\sum_{j\ge1}g^j\Big)=\frac{2N_c\lambda_0^2}{1-g}=\frac Mm\left(\frac{\lambda_0}{1-g}\right)^2 .$$

The result keeps its form with $\lambda=\lambda_0/(1-g)=1/(N\sigma_m)$, where $N$ is the gas density and $\sigma_m$ the momentum-transfer cross-section.

**Energy-dependent free path.** Now $d\langle r^2\rangle=2\lambda\,ds$ and $ds=\lambda\,|d\varepsilon|/(\delta\varepsilon)$, so

$$\lambda_\varepsilon^2=\frac Mm\int_{\varepsilon_0/e}^{\varepsilon_0}\lambda^2(\varepsilon)\,\frac{d\varepsilon}{\varepsilon}.$$

If $\sigma_m\propto\varepsilon$, then $\lambda=\lambda(\varepsilon_0)\,\varepsilon_0/\varepsilon$. The integral is $\lambda^2(\varepsilon_0)(e^2-1)/2$, and the length grows by the factor 1.79.

Random walks built from the collision vectors, with the initial free path as unit, test these results. For $M/m=100$ and 1600 they give 10.01 and 40.32, against 10 and 40. For $M/m=400$, forward scattering with $g=2/3$ gives 60.04 against 60, and $\sigma_m\propto\varepsilon$ gives 35.89 against 35.75.

## What the length means in a gap

Nonlocality can be measured by asking where heat ends up. Feed electrons of energy $\varepsilon_0$ uniformly into the half $0<x<L/2$ of a gap $L$ with reflecting walls, and let $\eta$ be the share of their energy that reaches the gas in the other half. Then $\eta=1/2$ means that the gas heating has no memory of where the electrons were fed in, and $\eta\to0$ means local heating.

**Diffusion, $\lambda\ll L$.** One third of $\langle r^2\rangle=2\lambda s$ belongs to the $x$ axis, so $\langle x^2\rangle=2(\lambda/3)s$. The density $g(x,s)$ of electrons that have travelled a path $s$ thus obeys $\partial_sg=(\lambda/3)\,\partial_x^2g$. The heat given to the gas is

$$Q(x)=\frac\delta\lambda\int_0^\infty\varepsilon_0e^{-\delta s/\lambda}g\,ds .$$

Multiply the equation for $g$ by $\varepsilon_0e^{-\delta s/\lambda}$ and integrate over $s$. Integration by parts turns the left side into $-S+Q$, where $S=\varepsilon_0g(x,0)$ is the energy fed in. The right side is $(\lambda/3)(\lambda/\delta)Q''$. So

$$\ell^2Q''-Q=-S,\qquad \ell^2=\frac{\lambda^2}{3\delta}\approx\lambda^2\frac{M}{6m}.$$

With $S=S_0$ in the fed half and $Q'=0$ at the walls, the solutions are $S_0[1-A\cosh(x/\ell)]$ on the left and $S_0B\cosh[(L-x)/\ell]$ on the right. Continuity of $Q'$ at $L/2$ gives $A=B$, and continuity of $Q$ gives $2A\cosh(a/2)=1$, where $a=L/\ell$. The right half receives $S_0A\ell\sinh(a/2)$ out of a total $S_0L/2$:

$$\eta=\frac{\tanh(a/2)}{a}.$$

This tends to $1/2-a^2/24$ for small $a$ and to $1/a$ for large $a$. At $L=\lambda_\varepsilon$, $a=\sqrt6$ and $\eta=0.34$, so equality of gap and relaxation length marks a gradual transition.

**Free path comparable with the gap.** Diffusion fails here, but the problem can still be solved. Let $F(x)$ be the density of collisions weighted by the energy brought into them. Electrons start a flight either from the source or from a collision that left them a fraction $1-\delta$ of their energy. Reflections are removed by continuing the straight flights into mirror images of the gap, so $F$ is a cosine series with wave numbers $k=n\pi/L$. One flight multiplies each term by

$$K=\frac12\int_{-1}^1d\mu\int_0^\infty\frac{dl}\lambda e^{-l/\lambda}\cos(kl\mu)=\frac12\int_{-1}^1\frac{d\mu}{1+k^2\lambda^2\mu^2}=\frac{\arctan k\lambda}{k\lambda}.$$

Thus $F_n=K[S_n+(1-\delta)F_n]$, or $F_n=KS_n/[1-(1-\delta)K]$. The source has $S_0/2$ as its constant term and $S_n=(2S_0/n\pi)\sin(n\pi/2)$. The heat is $\delta F$. Its constant term gives each half an equal share. Integrating the other terms over the fed half gives a second factor $(L/n\pi)\sin(n\pi/2)$. Dividing by the total $S_0L/2$, and using $\sin^2(n\pi/2)=1$ for odd $n$ and 0 for even $n$,

$$\eta=\frac12-\delta\sum_{n\ \mathrm{odd}}\frac{4}{n^2\pi^2}\,\frac{K}{1-(1-\delta)K}.$$

Corrections of relative order $m/M$ to the angular distribution are neglected. A walk with $M/m=60$ in a gap of 10 free paths gives $\eta=0.291$, against 0.290 from the series.

## Argon at 10 mTorr

Take the rough value $\sigma_m=8\times10^{-20}$ m² at 5 eV. The gas density $p/k_BT$ is $3.22\times10^{20}$ m⁻³, so

$$\lambda=\frac{1}{(3.22\times10^{20})(8\times10^{-20})}\ \text{m}=3.9\ \text{cm},\qquad
\lambda_\varepsilon=3.88\ \text{cm}\times269.9=10.5\ \text{m}.$$

The free path is 1.3 gaps. The 10.5 m is thus a length in unbounded gas; in the gap the same cooling takes place along a folded path of $\lambda/\delta\approx1.4$ km. The series gives $1/2-\eta\approx6\times10^{-6}$, while diffusion would give about $2\times10^{-6}$. Diffusion is wrong by a factor of nearly three in this small deficit, but the conclusion is the same: if the walls reflect every electron and nothing else removes its energy, elastic heat is shared equally between the halves to about one part in $10^5$.

The cross-section does not threaten this result. If it stayed at its maximum, roughly $15\times10^{-20}$ m², during the whole e-folding, the length would still be 5.6 m, or 186 gaps. Since $\lambda_\varepsilon^2$ is an average of $\lambda^2M/m$ over the e-folding, this is a lower bound on the elastic length at this density. If $\sigma_m$ falls in proportion to energy below 5 eV, the length is 18.7 m. Thermal motion of the gas enters at the order $k_BT/\varepsilon=0.5\,\%$.

With $\sigma_m$ and temperature fixed, $\lambda_\varepsilon\propto1/p$, and it equals the gap at 3.5 Torr. That pressure concerns elastic cooling alone.

## The inelastic tail

Above roughly 12 eV electrons can excite argon. At 20 eV take rough cross-sections of $10\times10^{-20}$ m² (elastic, treated as isotropic) and $1\times10^{-20}$ m² (inelastic). The total free path is $\lambda_t=2.82$ cm, the inelastic one $\lambda_{in}=31.1$ cm, and a collision is inelastic with probability $q=\lambda_t/\lambda_{in}=1/11$. The first inelastic event comes after $1/q$ flights on average, so

$$\langle r^2\rangle=\frac{2\lambda_t^2}{q}=2\lambda_t\lambda_{in},\qquad
\sqrt{2(2.82)(31.1)}\ \text{cm}=13.2\ \text{cm}.$$

This is 4.4 gaps, not hundreds. The series applies with $\delta\to q$ and $\lambda\to\lambda_t$, because a collision now leaves a fraction $1-q$ of the electrons in the tail. It puts 47 % of the inelastic events in the half where no tail electrons are fed in; a random walk gives 0.476 against 0.474. Electrons of 20 eV are thus nonlocal too, provided the walls reflect them. At fixed cross-sections their length also scales as $1/p$ and equals the gap near 44 mTorr, far below 3.5 Torr. These numbers belong to 20 eV: just above the excitation threshold the inelastic cross-section is much smaller and the length is greater. The elastic length must not be used to judge excitation or ionization.

## Faster processes in a real discharge

**Electron–electron collisions.** Let an electron of speed $v$ pass another at rest with impact parameter $b$. The reduced mass is $m/2$; write $C=e^2/4\pi\epsilon_0$. The momentum change along the symmetry axis of the orbit is $mv\sin(\theta/2)$. It equals the integrated force $\int(C/r^2)\cos\varphi\,dt$, where $\varphi$ is measured from that axis. Since $r^2\dot\varphi=bv$, the integral is $(2C/bv)\cos(\theta/2)$. Hence $\tan(\theta/2)=b_0/b$ with $b_0=2C/mv^2$. The struck electron receives the fraction $\sin^2(\theta/2)=1/(1+b^2/b_0^2)$ of the energy. Summing up to the Debye length $\lambda_D$,

$$\nu_{ee}=n_ev\int_0^{\lambda_D}\frac{2\pi b\,db}{1+b^2/b_0^2}\approx2\pi n_evb_0^2\ln\frac{\lambda_D}{b_0}.$$

For a rough $n_e=10^{16}$ m⁻³ and $T_e=3$ eV this is $9\times10^4$ s⁻¹ at 5 eV, against 938 s⁻¹ for elastic loss to the gas. The path $v/\nu_{ee}$ gives an rms distance $\sqrt{2\lambda v/\nu_{ee}}\approx1.1$ m. Real target electrons move, so this is an order of magnitude. It is still some 36 gaps.

**Loss to the walls.** Let $\phi$ be the potential drop into the sheath in units of $T_e$, and $u$ the ion entry speed in units of $u_B=\sqrt{k_BT_e/M}$. For small $\phi$ the ion density falls as $1-\phi/u^2$ and the electron density as $1-\phi$. A positive sheath needs $u\ge1$. Taking $u=1$, two walls remove $2n_su_B$ particles per area and time from a store $\bar nL$. The edge density $n_s$ does not exceed the mean $\bar n$, so the mean residence time is at least $L/2u_B=5.6$ µs. Elastic cooling, at its 5 eV rate, takes 1.07 ms. Unless $n_s/\bar n$ is below about 0.005, the average electron is lost before it cools elastically.

**Reflection.** A floating wall balances the electron flux $\tfrac14n_s\bar v\,e^{-eV/k_BT_e}$ of a Maxwellian, with mean speed $\bar v$, against $n_su_B$. This gives $V=(k_BT_e/e)\ln(\bar v/4u_B)=14.0$ V. Electrons of 5 eV are reflected. Electrons that have 20 eV at the sheath edge escape if $20\cos^2\alpha>14.0$, where $\alpha$ is the angle to the wall normal. This covers 16 % of isotropic directions, but $1-14.0/20=30$ % of the electrons that strike the wall, because the flux is weighted by $\cos\alpha$. The 47 % above is therefore conditional on a larger wall potential.

A gap of a few centimetres at 10 mTorr lies in the range of plasma etching, and the chosen density and temperature are rough values for such plasmas. The assumption that fails most clearly is that elastic collisions limit an electron's history. At 5 eV, electron–electron collisions shorten the distance over which a single electron remembers its energy from about 10 m to about 1 m, which is still many gaps. They conserve the energy of the electrons as a whole, so they do not by themselves make the heating of the gas more local. They take about $1/\nu_{ee}=11$ µs, and the lower bound on wall loss, 5.6 µs, is of the same order. Inelastic collisions in the tail also drain energy from the electrons as a whole; that drain is not included here. Describing the bulk electrons by one distribution of total (kinetic plus potential) energy requires more: the heating field must change that energy little in the time that flights and collisions need to mix positions and directions. This has not been estimated here. The values used are collected in the numerical output below.

## Computed results

```
TESTS (free path = 1)
M/m=100: rms walk 10.01, formula 10.00
M/m=1600: rms walk 40.32, formula 40.00
forward scattering, M/m=400: 60.04, formula 60.00
rising sigma, M/m=400: 35.89, formula 35.75
far share of heat, M/m=60, gap 10: 0.291, series 0.290
ARGON, INPUTS (cross-sections rough)
pressure 10 mTorr, gas 300 K, gap 3 cm
sigma_m at 5 eV: 8.0e-20 m^2; at maximum: 1.5e-19 m^2
ELASTIC RANGE
gas density: 3.219e+20 m^-3
M/m: 72821; sqrt(M/m): 269.9
mean energy loss per collision: 2.746e-05
collisions per e-folding: 36411
mean free path at 5 eV: 3.88 cm; path/gap: 1.29
relaxation length at 5 eV: 10.48 m; length/gap: 349
one-axis length: 6.05 m; diffusion length: 4.28 m
at sigma maximum: path 2.07 cm, length 5.59 m
length/gap at sigma maximum: 186
1/2 minus far share, transport: 5.65e-06
1/2 minus far share, diffusion: 2.05e-06
pressure for length = gap: 3.49 Torr
there: path 0.111 mm, far share 0.343
INELASTIC TAIL, 20 eV
sigma elastic 1.0e-19 m^2, inelastic 1.0e-20 m^2 (rough)
total free path: 2.82 cm; inelastic path: 31.1 cm
rms distance to inelastic event: 13.2 cm
rms distance/gap: 4.4; one axis: 7.6 cm
far share of inelastic events: 0.474; random walk: 0.476
NEGLECTED EFFECTS
rising-sigma factor: 1.79; length: 18.7 m
gas thermal energy / 5 eV: 0.52 %
electron density 1e+16 m^-3, Te 3 eV (rough)
electron speed at 5 eV: 1.326e+06 m/s
Coulomb logarithm: 13.0; e-e energy rate: 8.99e+04 1/s
elastic energy loss rate: 938 1/s
e-e relaxation length: 1.07 m; length/gap: 36
elastic relaxation time: 1.07 ms
Bohm speed: 2692 m/s; minimum mean residence: 5.6 us
floating wall drop from sheath edge: 14.0 V
20 eV directions that pass the wall drop: 16 %
```
